# Individual Hybrid Wannier Centres from a Unitarized Wilson Loop: verification in Python

```python
# RESULT UNDER TEST
# For a gapped chain at fixed transverse wavevector q, replace each overlap
# matrix M = <u(k+dk)|u(k)> of the occupied states by its unitary polar factor
# (singular-value decomposition). The eigenphases theta of the ordered product
# give the hybrid Wannier centres x = c*theta/(2 pi), modulo the period c.
# At finite mesh they are the centres of the unitarized projected exp(i dk x);
# for a dense mesh they tend to the eigenvalues of P x P (P: occupied projector).
# Orbitals: 0 cation, 1 spacer anion, 2 cation, 3 polar anion displaced by u.
# Lengths in nm, energies in eV, polarization in uC/cm2.
import numpy as np
from scipy import constants as const

c, b = 0.5, 0.25                    # period along chain, transverse spacing
onsite = np.array([3.0, -3.2, 3.0, -2.8])
t0, taa, decay, side = 1.5, -0.3, 0.125, 0.15
u0 = 0.05                           # displacement of the polar anion
dip = 0.01                          # neglected off-diagonal position element
field_MV, temperature, eps_r = 2.0, 300.0, 30.0
phonon, mass_u = 0.040, 16.0        # rough anion vibration energy and mass
q_mid = np.pi / (2 * b)


def geometry(u, q):
    """Orbital positions and bonds (i, j, cell offset, hopping)."""
    tau = np.array([0.0, c / 4, c / 2, 3 * c / 4 + u])
    out = []
    for i, j, cell in [(0, 1, 0), (1, 2, 0), (2, 3, 0), (3, 0, 1),
                       (1, 3, 0), (3, 1, 1)]:
        dist = tau[j] + cell * c - tau[i]
        if i % 2 and j % 2:
            t = taa * np.exp(-(dist - c / 2) / decay)
        else:
            t = t0 * np.exp(-(dist - c / 4) / decay)
            if 3 in (i, j):         # polar anion also reaches adjacent chains
                t *= 1 + 2 * side * np.cos(q * b)
        out.append((i, j, cell, t))
    return tau, out


def bloch(u, q, n):
    """Energies and cell-periodic eigenvectors on n points of the zone."""
    tau, bonds = geometry(u, q)
    k = 2 * np.pi * np.arange(n) / (n * c)
    h = np.zeros((n, 4, 4), complex)
    h[:, range(4), range(4)] = onsite
    for i, j, cell, t in bonds:
        phase = t * np.exp(1j * k * (tau[j] + cell * c - tau[i]))
        h[:, i, j] += phase
        h[:, j, i] += phase.conj()
    energy, vec = np.linalg.eigh(h)
    return tau, energy, vec


def wilson(u, q, n, unitarize=True, bands=(0, 1), rng=None):
    """Centres, eigenvalue moduli and singular values of all links."""
    tau, _, vec = bloch(u, q, n)
    states = vec[:, :, list(bands)]
    if rng is not None:             # arbitrary mixing of occupied states
        size = len(bands)
        z = rng.normal(size=(n, size, size)) \
            + 1j * rng.normal(size=(n, size, size))
        states = states @ np.array([np.linalg.qr(m)[0] for m in z])
    last = np.exp(-2j * np.pi * tau / c)[:, None] * states[0]
    states = np.concatenate([states, last[None]])
    links = states[1:].conj().transpose(0, 2, 1) @ states[:-1]
    left, sing, right = np.linalg.svd(links)
    if unitarize:
        assert sing.min() > 1e-6    # otherwise the polar factor is undefined
        links = left @ right
    loop = np.eye(len(bands), dtype=complex)
    for link in links:
        loop = link @ loop
    lam = np.linalg.eigvals(loop)
    x = (c * np.angle(lam) / (2 * np.pi)) % c
    order = np.argsort(x)
    return x[order], np.abs(lam)[order], sing


def real_chain(u, q, cells, periodic):
    """Real-space Hamiltonian, positions, off-diagonal position matrix."""
    tau, bonds = geometry(u, q)
    x = (c * np.arange(cells)[:, None] + tau).ravel()
    h = np.diag(np.tile(onsite, cells))
    off = np.zeros_like(h)
    for cell in range(cells):
        for i, j, shift, t in bonds:
            target = cell + shift
            if target >= cells:
                if not periodic:
                    continue
                target %= cells
            p, r = 4 * cell + i, 4 * target + j
            h[p, r] += t
            h[r, p] += t
            if not (i % 2 and j % 2):   # sign is odd about the anion
                sign = 1.0 if i % 2 else -1.0
                off[p, r] = off[r, p] = sign * dip * t / t0
    return h, x, off


def open_chain(u, q, field=0.0, use_off=False, cells=24):
    """Diagonalize P x P; field is in V/nm along the chain."""
    h, x, off = real_chain(u, q, cells, False)
    occ = np.linalg.eigh(h + field * np.diag(x))[1][:, :2 * cells]
    xmat = np.diag(x) + (off if use_off else 0.0)
    val, vec = np.linalg.eigh(occ.T @ xmat @ occ)
    start = (cells // 2) * c
    mid = np.where((val >= start) & (val < start + c))[0]
    assert len(mid) == 2
    return val[mid] - start, val, vec, occ, x, mid


def circ(a, d):
    return np.abs((a - d + c / 2) % c - c / 2)


# 1. Finite-mesh identity: ring in real space, no k mesh, one global SVD
ring_dev = 0.0
for u, q, cells in [(u0, 1.0 / b, 12), (-0.03, 2.3 / b, 9)]:
    h, x, _ = real_chain(u, q, cells, True)
    occ = np.linalg.eigh(h)[1][:, :2 * cells]
    length = cells * c
    proj = occ.T @ (np.exp(2j * np.pi * x / length)[:, None] * occ)
    left, _, right = np.linalg.svd(proj)
    lam = np.linalg.eigvals(left @ right)
    ring = np.sort((np.angle(lam) * length / (2 * np.pi)) % length)
    wc = wilson(u, q, cells)[0]
    expected = np.sort((wc[None, :] + c * np.arange(cells)[:, None]).ravel())
    ring_dev = max(ring_dev, np.max(np.abs(ring - expected)))
assert ring_dev < 1e-9

# 2. Gauge invariance under random mixing at every k
rng = np.random.default_rng(7)
gauge_dev = np.max(np.abs(wilson(u0, q_mid, 20)[0]
                          - wilson(u0, q_mid, 20, rng=rng)[0]))
assert gauge_dev < 1e-11

# 3. Dense-mesh limit and its order, against P x P of an open chain
for u, q in [(u0, q_mid), (u0, 1.0 / b), (-0.03, 2.3 / b)]:
    ref = open_chain(u, q)[0]
    e40 = np.max(np.abs(wilson(u, q, 40)[0] - ref))
    e80 = np.max(np.abs(wilson(u, q, 80)[0] - ref))
    assert e80 < 1e-4 and 3.5 < e40 / e80 < 4.5
ref, val, vec, occ, xpos, mid = open_chain(u0, q_mid)
meshes = [5, 10, 20, 40, 80]
errors = [wilson(u0, q_mid, n)[0] - ref for n in meshes]

# 4. Raw loop: same total phase, shifted individual phases
for n in (6, 20):
    s_raw = wilson(u0, q_mid, n, unitarize=False)[0].sum()
    s_uni = wilson(u0, q_mid, n)[0].sum()
    assert circ(s_raw, s_uni) < 1e-11
n_raw = 80
xu = wilson(u0, q_mid, n_raw)[0]
xr, modulus, _ = wilson(u0, q_mid, n_raw, unitarize=False)
assert np.all(modulus < 1)
xocc = xpos[:, None] * occ
leak = xocc - occ @ (occ.T @ xocc)              # (1-P) x P
kmat = vec.T @ (leak.T @ leak) @ vec            # P x (1-P) x P
dk = 2 * np.pi / (n_raw * c)
predicted = []
for n in mid:
    others = np.arange(len(val)) != n
    predicted.append(-dk**2 / 4 * np.sum(kmat[n, others]**2
                                         / (val[n] - val[others])))
predicted = np.array(predicted)
raw_shift = xr - xu
assert np.max(np.abs(raw_shift - predicted)) < 0.03 * np.max(np.abs(predicted))

# 5. Single-band Berry phases: correct sum, wrong individual centres
n_band = 800
_, energy, _ = bloch(u0, q_mid, n_band)
band_split = np.min(energy[:, 1] - energy[:, 0])
assert band_split > 0.05
band_x = np.array([wilson(u0, q_mid, n_band, bands=(m,))[0][0] for m in (0, 1)])
assert circ(band_x.sum(), ref.sum()) < 3e-4     # mesh error of order 1/N^2
assert np.min(circ(band_x, ref[0])) > 0.03

# 6. Centres over q, inversion symmetry, continuous path, polarization
def centres_q(u, nq=16, n=40):
    return np.array([wilson(u, 2 * np.pi * m / (nq * b), n)[0]
                     for m in range(nq)])


to_p = -2 * const.e * 1e-9 / (b**2 * c * 1e-27) * 100   # uC/cm2 per nm
path = np.array([centres_q(u) for u in np.linspace(-u0, u0, 21)])
jump = np.max(np.abs(np.diff(path, axis=0)))
assert jump < 0.02
minus, zero, plus = path[0], path[10], path[-1]
assert np.max(circ(minus, c / 2 - plus)) < 1e-10
assert np.max(np.abs(zero - np.array([c / 4, 3 * c / 4]))) < 1e-10
pol_each = to_p * (plus - zero).mean(axis=0)
pol = pol_each.sum()
charge = -2 * (plus - minus).mean(axis=0) / (2 * u0)
pol_fine = to_p * (centres_q(u0, nq=32) - centres_q(0.0, nq=32)).mean(0).sum()
assert abs(pol - pol_fine) < 1e-5
open_sum = [np.mean([open_chain(u, 2 * np.pi * m / (16 * b))[0].sum()
                     for m in range(16)]) for u in (0.0, u0)]
pol_open = to_p * (open_sum[1] - open_sum[0])
assert abs(pol - pol_open) < 0.05               # residual k-mesh error
quantum = 2 * const.e / (b**2 * 1e-18) * 100

# 7. Size of neglected effects for these numbers
bands_all = np.array([bloch(u0, 2 * np.pi * m / (32 * b), 80)[1]
                      for m in range(32)])
gap = bands_all[:, :, 2].min() - bands_all[:, :, 1].max()
assert gap > 3
field = field_MV * 0.1                          # V/nm
p_field = to_p * (open_chain(u0, q_mid, field=field)[0] - ref).sum()
assert p_field > 0
p_diel = const.epsilon_0 * (eps_r - 1) * field * 1e9 * 100
p_off = to_p * (open_chain(u0, q_mid, use_off=True)[0] - ref).sum()
kt = const.k * temperature / const.e
u_sq = const.hbar**2 / (2 * mass_u * const.atomic_mass * phonon * const.e) \
    / np.tanh(phonon / (2 * kt)) * 1e18         # nm^2
step = 0.01
curv = to_p * (centres_q(u0 + step) - 2 * plus
               + centres_q(u0 - step)).mean(0).sum() / step**2
p_thermal = 0.5 * curv * u_sq
hbar_v = 2 * t0 * c / 4                         # eV nm, two-band estimate
log_tunnel = -np.pi * gap**2 / (4 * hbar_v * field) / np.log(10)
log_carrier = -gap / (2 * kt) / np.log(10)

print(f"period c = {c} nm, transverse spacing b = {b} nm, u = {u0} nm")
print("on-site energies (orbitals 0,1,2,3) =", onsite, "eV")
print(f"hopping t0 = {t0} eV, anion-anion = {taa} eV, decay = {decay} nm")
print(f"interchain hopping ratio = {side}; sample q = {q_mid:.4f} 1/nm")
print(f"smallest gap at +u over k and q = {gap:.3f} eV")
print(f"ring identity, largest deviation = {ring_dev:.1e} nm")
print(f"random gauge, largest deviation = {gauge_dev:.1e} nm")
for n in (5, 40):
    s = wilson(u0, q_mid, n)[2]
    print(f"N={n}: first-link singular values = {s[0,0]:.6f}, {s[0,1]:.6f};"
          f" smallest of all = {s.min():.6f}")
print(f"PxP centres at sample q: spacer {ref[0]:.7f}, polar {ref[1]:.7f} nm")
for n, err in zip(meshes, errors):
    print(f"N={n}: Wilson minus PxP: spacer {err[0]:.3e}, polar {err[1]:.3e} nm")
x40 = wilson(u0, q_mid, 40)[0]
print(f"N=40 eigenphases: {2*np.pi*x40[0]/c:.5f}, {2*np.pi*x40[1]/c:.5f} rad")
print(f"N=40 centres: {x40[0]:.6f}, {x40[1]:.6f} nm")
print(f"N=80 raw-loop moduli: {modulus[0]:.6f}, {modulus[1]:.6f}")
print(f"N=80 raw shift: {raw_shift[0]:.3e}, {raw_shift[1]:.3e} nm")
print(f"N=80 predicted shift: {predicted[0]:.3e}, {predicted[1]:.3e} nm")
print(f"smallest splitting of the two filled bands at +u, sample q = {band_split:.3f} eV")
print(f"single-band Berry centres: {band_x[0]:.5f}, {band_x[1]:.5f} nm")
print(f"sum modulo c: bands {band_x.sum()%c:.5f}, PxP {ref.sum()%c:.5f} nm")
for label, m in (("0", 0), ("pi/(2b)", 4), ("pi/b", 8)):
    print(f"q={label}: spacer {plus[m,0]:.6f}, polar {plus[m,1]:.6f} nm")
for label, arr in (("-u", minus), ("0", zero), ("+u", plus)):
    av = arr.mean(axis=0)
    print(f"q-average at {label}: spacer {av[0]:.6f}, polar {av[1]:.6f} nm")
print(f"largest centre step on 21-point path = {jump:.5f} nm")
print(f"secant charge: spacer {charge[0]:.4f}, polar {charge[1]:.4f},"
      f" total {charge.sum():.4f} e")
print(f"P parts at +u: spacer {pol_each[0]:.3f}, polar {pol_each[1]:.3f} uC/cm2")
print(f"P at +u relative to u=0 = {pol:.3f} uC/cm2 = {pol/100:.5f} C/m2")
print(f"same P from open-chain PxP = {pol_open:.3f} uC/cm2")
print(f"polarization quantum 2e/b^2 = {quantum:.2f} uC/cm2")
print(f"field = {field_MV} MV/cm, T = {temperature} K, rough eps_r = {eps_r}")
print(f"neglected electronic response at sample q = {p_field:.3f} uC/cm2")
print(f"neglected total dielectric response = {p_diel:.3f} uC/cm2")
print(f"off-diagonal position ({dip} nm) at sample q changes P by {p_off:.3f} uC/cm2")
print(f"rough vibration {phonon*1000:.0f} meV, mass {mass_u:.0f} u:"
      f" rms motion = {np.sqrt(u_sq):.5f} nm")
print(f"polar-anion vibration alone changes P by {p_thermal:.3f} uC/cm2")
print(f"rough two-band log10 tunnelling probability per pass = {log_tunnel:.0f}")
print(f"log10 thermal carrier factor = {log_carrier:.1f}")
print("verified")
```

Printed output:

```
period c = 0.5 nm, transverse spacing b = 0.25 nm, u = 0.05 nm
on-site energies (orbitals 0,1,2,3) = [ 3.  -3.2  3.  -2.8] eV
hopping t0 = 1.5 eV, anion-anion = -0.3 eV, decay = 0.125 nm
interchain hopping ratio = 0.15; sample q = 6.2832 1/nm
smallest gap at +u over k and q = 5.409 eV
ring identity, largest deviation = 1.8e-15 nm
random gauge, largest deviation = 8.3e-17 nm
N=5: first-link singular values = 0.999974, 0.988572; smallest of all = 0.988572
N=40: first-link singular values = 1.000000, 0.999794; smallest of all = 0.999794
PxP centres at sample q: spacer 0.1267733, polar 0.4287559 nm
N=5: Wilson minus PxP: spacer -1.480e-05, polar 5.455e-05 nm
N=10: Wilson minus PxP: spacer -3.672e-06, polar 1.374e-05 nm
N=20: Wilson minus PxP: spacer -9.163e-07, polar 3.441e-06 nm
N=40: Wilson minus PxP: spacer -2.290e-07, polar 8.606e-07 nm
N=80: Wilson minus PxP: spacer -5.723e-08, polar 2.152e-07 nm
N=40 eigenphases: 1.59308, 5.38792 rad
N=40 centres: 0.126773, 0.428757 nm
N=80 raw-loop moduli: 0.998759, 0.998877
N=80 raw shift: -9.678e-09, 9.678e-09 nm
N=80 predicted shift: -9.678e-09, 9.678e-09 nm
smallest splitting of the two filled bands at +u, sample q = 0.947 eV
single-band Berry centres: 0.03794, 0.01759 nm
sum modulo c: bands 0.05553, PxP 0.05553 nm
q=0: spacer 0.127252, polar 0.430312 nm
q=pi/(2b): spacer 0.126773, polar 0.428757 nm
q=pi/b: spacer 0.126204, polar 0.427148 nm
q-average at -u: spacer 0.123250, polar 0.321258 nm
q-average at 0: spacer 0.125000, polar 0.375000 nm
q-average at +u: spacer 0.126750, polar 0.428742 nm
largest centre step on 21-point path = 0.00566 nm
secant charge: spacer -0.0700, polar -2.1497, total -2.2197 e
P parts at +u: spacer -1.795, polar -55.107 uC/cm2
P at +u relative to u=0 = -56.902 uC/cm2 = -0.56902 C/m2
same P from open-chain PxP = -56.901 uC/cm2
polarization quantum 2e/b^2 = 512.70 uC/cm2
field = 2.0 MV/cm, T = 300.0 K, rough eps_r = 30.0
neglected electronic response at sample q = 0.165 uC/cm2
neglected total dielectric response = 5.135 uC/cm2
off-diagonal position (0.01 nm) at sample q changes P by 7.570 uC/cm2
rough vibration 40 meV, mass 16 u: rms motion = 0.00709 nm
polar-anion vibration alone changes P by 0.047 uC/cm2
rough two-band log10 tunnelling probability per pass = -133
log10 thermal carrier factor = -45.4
verified
```
